# Preparing normal matrix product states in logarithmic depth: test program

```python
"""
Result under test: a ring of N sites in a normal uniform matrix product state
is prepared with total infidelity <= eps by a local circuit of depth O(log(N/eps)).

Symbols
  A[s]      site matrices, gauge sum_s A[s]^dagger A[s] = 1
  rho       diagonal fixed point of X -> sum_s A[s] X A[s]^dagger, trace 1
  G_L       Gram matrix of the map |alpha beta> -> (A..A)_{alpha beta} on L sites
  P_L       square root of G_L;  P_inf = sqrt(rho) (x) 1 is its limit
  M_L       mixed transfer matrix between approximate and true block
  Delta     weighted distance of P_L from P_inf;  eta = norm of M_L - M_inf
  q         shortest block length;  n = number of blocks
The circuit is simulated gate by gate and compared with the contracted state.
"""
import numpy as np
from scipy.linalg import null_space


def transfer(A):
    return sum(np.kron(a, a.conj()) for a in A)


def gram(A, L):
    D = A.shape[1]
    power = np.linalg.matrix_power(transfer(A), L).reshape(D, D, D, D)
    return power.transpose(1, 3, 0, 2).reshape(D * D, D * D)


def root(G):
    w, v = np.linalg.eigh((G + G.conj().T) / 2)
    return (v * np.sqrt(np.clip(w, 0, None))) @ v.conj().T


def limit_root(rho):
    return np.kron(np.diag(np.sqrt(rho)), np.eye(len(rho)))


def mixed(A, rho, L):
    D = len(rho)
    K = (limit_root(rho) @ root(gram(A, L))).reshape(D, D, D, D)
    return K.transpose(2, 0, 3, 1).reshape(D * D, D * D)


def block_lengths(N, q):
    n = N // q
    base, extra = divmod(N, n)
    return n, base, extra


def overlap_and_norm(A, rho, N, q):
    n, base, extra = block_lengths(N, q)
    product = np.linalg.matrix_power(mixed(A, rho, base), n - extra)
    if extra:
        product = product @ np.linalg.matrix_power(mixed(A, rho, base + 1), extra)
    norm = np.trace(np.linalg.matrix_power(transfer(A), N)).real
    return np.trace(product), norm


def infidelity(A, rho, N, q):
    overlap, norm = overlap_and_norm(A, rho, N, q)
    return 1 - abs(overlap) ** 2 / norm


def deviations(A, rho, L):
    """Delta, eta (symmetric gauge) and g = Frobenius distance of Gram matrices."""
    D = len(rho)
    P, Pinf = root(gram(A, L)), limit_root(rho)
    weight = np.kron(np.eye(D), np.diag(np.sqrt(rho)))
    Delta = np.linalg.norm((P - Pinf) @ weight)
    scale = np.kron(rho, rho) ** 0.25
    M = mixed(A, rho, L)
    fixed = np.diag(np.sqrt(rho)).reshape(-1)
    eta = np.linalg.norm(M * scale[None, :] / scale[:, None]
                         - np.outer(fixed, fixed), 2)
    g = np.linalg.norm(gram(A, L) - Pinf @ Pinf)
    left, right = np.eye(D).reshape(-1), np.diag(rho).reshape(-1)
    assert abs(left @ M @ right - (1 - Delta ** 2 / 2)) < 1e-10
    return Delta, eta, g


def random_tensor(rng, d, D):
    X = rng.normal(size=(d * D, D)) + 1j * rng.normal(size=(d * D, D))
    A = np.linalg.qr(X)[0].reshape(d, D, D)
    w, v = np.linalg.eig(transfer(A))
    R = v[:, np.argmax(abs(w))].reshape(D, D)
    R = R / np.trace(R)
    rho, U = np.linalg.eigh((R + R.conj().T) / 2)
    return np.array([U.conj().T @ a @ U for a in A]), rho


def exact_state(A, N):
    """Direct contraction of the ring, normalized."""
    D = A.shape[1]
    psi = np.eye(D)[None]
    for _ in range(N):
        psi = np.einsum('xij,sjk->xsik', psi, A).reshape(-1, D, D)
    psi = np.einsum('xii->x', psi)
    return psi / np.linalg.norm(psi)


def complete(isometry, columns):
    """Unitary whose listed columns are the given isometry."""
    dim = isometry.shape[0]
    U = np.zeros((dim, dim), complex)
    others = [c for c in range(dim) if c not in columns]
    U[:, columns] = isometry
    if others:
        U[:, others] = null_space(isometry.conj().T)
    assert np.allclose(U.conj().T @ U, np.eye(dim), atol=1e-8)
    return U


def run_circuit(A, rho, lengths):
    """Qubits, D = 2: apply every gate to |0...0>, return state and true depth."""
    N = sum(lengths)
    state = np.zeros((2,) * N, complex)
    state[(0,) * N] = 1
    busy = [0] * N

    def apply(state, U, sites):
        k = len(sites)
        layer = max(busy[s] for s in sites) + 1
        for s in sites:
            busy[s] = layer
        new = np.tensordot(U.reshape((2,) * (2 * k)), state,
                           axes=(list(range(k, 2 * k)), sites))
        return np.moveaxis(new, list(range(k)), sites)

    pair = np.diag(np.sqrt(rho)).reshape(4, 1)
    pair_gate = complete(pair, [0])
    swap = np.eye(4)[[0, 2, 1, 3]]
    P = {L: root(gram(A, L)) for L in range(2, max(lengths) + 1)}
    two_site = np.einsum('sij,tjk->stik', A, A).reshape(4, 4)
    last_gate = complete(two_site @ np.linalg.inv(P[2]), [0, 1, 2, 3])
    starts = np.cumsum([0] + list(lengths[:-1]))
    for start, L in zip(starts, lengths):
        end = int(start) + L - 1
        state = apply(state, pair_gate, [end, (end + 1) % N])
    for start, L in zip(starts, lengths):
        start = int(start)
        for site in range(start + L - 2, start, -1):
            state = apply(state, swap, [site, site + 1])
        for step, left in enumerate(range(L, 2, -1)):
            inverse = np.linalg.inv(P[left])
            W = np.vstack([P[left - 1] @ np.kron(a.T, np.eye(2)) @ inverse
                           for a in A])
            site = start + step
            state = apply(state, complete(W, [0, 2, 4, 6]),
                          [site, site + 1, site + 2])
        state = apply(state, last_gate, [start + L - 2, start + L - 1])
    return state.reshape(-1), max(busy)


# ---------- model tensor and its transfer spectrum ----------
a_deg, b_deg = 80.0, 20.0
a, b = np.radians([a_deg, b_deg])
A = np.array([[[np.cos(a), 0], [0, np.cos(b)]],
              [[0, np.sin(b)], [np.sin(a), 0]]])
rho = np.array([np.sin(b) ** 2, np.sin(a) ** 2])
rho = rho / rho.sum()
fixed = np.diag(rho)
assert np.allclose(sum(m @ fixed @ m.T for m in A), fixed)
assert np.allclose(sum(m.T @ m for m in A), np.eye(2))
spectrum = np.sort(np.linalg.eigvals(transfer(A)).real)
c1, c2 = np.cos(a - b), np.cos(a + b)
assert np.allclose(spectrum, np.sort([1, c1, c2, c1 * c2]))
lam = np.sort(abs(spectrum))[-2]
smallest_gram = np.linalg.eigvalsh(gram(A, 2))[0]
assert smallest_gram > 1e-6
print(f"angles a, b = {a_deg:.0f}, {b_deg:.0f} degrees")
print("transfer eigenvalues =", np.round(spectrum[::-1], 5))
print(f"lambda = {lam:.5f}; rho = {rho[0]:.5f}, {rho[1]:.5f}")
print(f"smallest eigenvalue of G_2 = {smallest_gram:.5f}")

# ---------- gate-by-gate circuit against the contracted state ----------
print("circuit simulation (dimensionless):")
for lengths in [(4, 4, 4), (4, 4, 5), (4, 4, 4, 4), (8, 8)]:
    N, q = sum(lengths), min(lengths)
    phi, depth = run_circuit(A, rho, lengths)
    simulated = 1 - abs(np.vdot(phi, exact_state(A, N))) ** 2
    formula = infidelity(A, rho, N, q)
    assert abs(simulated - formula) < 1e-9
    assert depth == 2 * max(lengths) - 2
    print(f" N={N} blocks={lengths} depth={depth} 1-F={simulated:.4e}"
          f" (transfer formula {formula:.4e})")

rng = np.random.default_rng(7)
for _ in range(3):
    R, r = random_tensor(rng, 2, 2)
    phi, depth = run_circuit(R, r, (4, 4, 5))
    simulated = 1 - abs(np.vdot(phi, exact_state(R, 13))) ** 2
    assert abs(simulated - infidelity(R, r, 13, 4)) < 1e-8

# ---------- general error bound, random tensors with D = 3 ----------
tested = 0
worst = 0.0
for _ in range(6):
    R, r = random_tensor(rng, 2, 3)
    for q in range(4, 200):
        N = 50 * q + 7
        n, base, extra = block_lengths(N, q)
        data = [deviations(R, r, L) for L in (base, base + 1)]
        for Delta, eta, g in data:
            assert Delta <= g / r[0] ** 0.5 + 1e-10
            assert eta <= g / r[0] ** 0.75 + 1e-10
        Delta, eta = max(x[0] for x in data), max(x[1] for x in data)
        loss = Delta ** 2 / 2 + 2 * eta ** 2
        if eta <= 0.5 and n * loss <= 1:
            overlap, norm = overlap_and_norm(R, r, N, q)
            tau = 2 * n * loss + 13 * 8 * eta ** 2
            assert abs(overlap - 1) <= tau + 1e-10
            actual = 1 - abs(overlap) ** 2 / norm
            bound = 2 * tau + abs(norm - 1)
            assert actual <= bound + 1e-10
            worst = max(worst, actual / bound)
            tested += 1
            break
assert tested == 6
print(f"random D=3 tensors: {tested} tested, largest (1-F)/bound = {worst:.4f}")

# ---------- size of the deviations and leading law of the example ----------
print("block deviations (dimensionless):")
for L in (4, 8, 12):
    Delta, eta, g = deviations(A, rho, L)
    print(f" L={L}: g={g:.4e} Delta={Delta:.4e} eta={eta:.4e}")
s2 = np.sqrt(rho).sum() ** 2


def leading(N, q):
    return N / q * lam ** (2 * q) / (2 * s2)


measured = infidelity(A, rho, 10000, 10)
assert abs(measured / leading(10000, 10) - 1) < 2e-3
print(f"(sqrt(rho0)+sqrt(rho1))^2 = {s2:.5f}")
print(f"N=10000, q=10: 1-F = {measured:.5e}, leading law {leading(10000, 10):.5e}")

# ---------- sufficient depth at fixed total error, N // q blocks ----------
eps = 0.01
C = max(deviations(A, rho, L)[2] / lam ** L for L in range(2, 21))
K = (10 + 13 * 3) * C ** 2 * rho.min() ** -1.5 + 3 / 2
print(f"C = {C:.5f}, K = {K:.1f}, allowed total infidelity = {eps}")
print("smallest sufficient q when the ring is cut into floor(N/q) blocks, and guaranteed q:")
for N in (10 ** 2, 10 ** 3, 10 ** 4, 10 ** 5, 10 ** 6):
    q = next(x for x in range(2, 60) if infidelity(A, rho, N, x) <= eps)
    q_law = next(x for x in range(2, 60) if leading(N, x) <= eps)
    q_sure = next(x for x in range(2, 60)
                  if K * (N // x) * lam ** (2 * x) <= eps)
    assert N // q_sure >= 2
    assert infidelity(A, rho, N, q_sure) <= eps
    assert q <= q_sure and abs(q - q_law) <= 1
    n, base, extra = block_lengths(N, q)
    depth = 2 * (base + (extra > 0)) - 2
    n2, base2, extra2 = block_lengths(N, q_sure)
    depth_sure = 2 * (base2 + (extra2 > 0)) - 2
    gates = (n - extra) * (2 * base - 2) + extra * 2 * base
    gates += 0
    print(f" N={N}: q={q} depth={depth} 1-F={infidelity(A, rho, N, q):.3e};"
          f" guaranteed q={q_sure} depth={depth_sure}")
print(f"added block length per decade of N, ln10/(2 ln(1/lambda)) ="
      f" {np.log(10) / (2 * np.log(1 / lam)):.3f} sites")
print(f"N={N}: gates on at most 3 sites = {gates};"
      f" error per gate spending a further {eps}: {eps / gates:.2e}")

# ---------- a fixed block length fails as N grows ----------
fixed_q = [infidelity(A, rho, N, 6) for N in (10 ** 2, 10 ** 4, 10 ** 6)]
assert fixed_q[0] < fixed_q[1] < fixed_q[2] and fixed_q[2] > 0.99
print("fixed q=6, N=1e2, 1e4, 1e6: 1-F =",
      ", ".join(f"{x:.5f}" for x in fixed_q))
print("OK")
```

It prints:

```
angles a, b = 80, 20 degrees
transfer eigenvalues = [ 1.       0.5     -0.08682 -0.17365]
lambda = 0.50000; rho = 0.10763, 0.89237
smallest eigenvalue of G_2 = 0.08993
circuit simulation (dimensionless):
 N=12 blocks=(4, 4, 4) depth=6 1-F=3.8037e-03 (transfer formula 3.8037e-03)
 N=13 blocks=(4, 4, 5) depth=8 1-F=2.8082e-03 (transfer formula 2.8082e-03)
 N=16 blocks=(4, 4, 4, 4) depth=6 1-F=4.8400e-03 (transfer formula 4.8400e-03)
 N=16 blocks=(8, 8) depth=14 1-F=1.7048e-05 (transfer formula 1.7048e-05)
random D=3 tensors: 6 tested, largest (1-F)/bound = 0.1059
block deviations (dimensionless):
 L=4: g=6.2507e-02 Delta=3.4774e-02 eta=3.4760e-02
 L=8: g=3.9063e-03 Delta=2.1703e-03 eta=2.1703e-03
 L=12: g=2.4414e-04 Delta=1.3564e-04 eta=1.3564e-04
(sqrt(rho0)+sqrt(rho1))^2 = 1.61983
N=10000, q=10: 1-F = 2.94331e-04, leading law 2.94374e-04
C = 1.00798, K = 1411.4, allowed total infidelity = 0.01
smallest sufficient q when the ring is cut into floor(N/q) blocks, and guaranteed q:
 N=100: q=5 depth=8 1-F=6.015e-03; guaranteed q=11 depth=22
 N=1000: q=7 depth=14 1-F=2.587e-03; guaranteed q=12 depth=24
 N=10000: q=8 depth=14 1-F=5.870e-03; guaranteed q=14 depth=28
 N=100000: q=10 depth=18 1-F=2.939e-03; guaranteed q=15 depth=30
 N=1000000: q=11 depth=22 1-F=6.668e-03; guaranteed q=17 depth=34
added block length per decade of N, ln10/(2 ln(1/lambda)) = 1.661 sites
N=1000000: gates on at most 3 sites = 1818182; error per gate spending a further 0.01: 5.50e-09
fixed q=6, N=1e2, 1e4, 1e6: 1-F = 0.00098, 0.11781, 1.00000
OK
```
